**Borisov's relation tested with a tracer–vacancy jump model**

For vacancy self-diffusion, Borisov's relation is $\gamma=(m kT/2a^2)[\ln(P/aD_L)-\ln m]$. Here $\gamma$ is the boundary energy per area, $m$ the number of boundary layers, $a$ the atomic length, $D_L$ the lattice diffusivity, and $P=maD_b$ the boundary width times the boundary diffusivity. The relation assumes that the activated configuration has no excess free energy $\eta$ in the boundary relative to the lattice. The program solves a master equation for one tracer and one vacancy, and asserts the two-site count, the correlation factors, the shift caused by $\eta$, and the recovery of a known two-layer boundary energy. It also asserts the overestimate caused by unequal layers, the temperature slope, and bounds on the diffusivity of disordered layers with jump correlations neglected. The output gives 1.9999 for the site count between excesses of 5 and 8 kT, and recovers 2.31 J/m² from an input of 2.33 J/m². For rough silver-like data at 750 K the relation gives 2.25 J/m² with atomic lengths, against a rough real value of 0.4 J/m². Matching that value would require $\eta\approx-0.80$ eV if the kinetic prefactors are equal and the excess is shared equally among the atoms of the 1.94 layers. Connected paths of high-excess sites would need a smaller shift.

## Numerical verification

```python
"""
Result under test (Borisov's relation, vacancy self-diffusion):
    gamma = m*k*T/(2*a^2) * [ ln(P/(a*D_L)) - ln(m) ],   P = m*a*D_b
gamma : boundary excess free energy per area; m : number of boundary layers
a     : atomic length (a^3 = atomic volume); D_b, D_L : tracer diffusivities
eps   : excess free energy per boundary atom = gamma*a^2/m
eta   : excess free energy of the activated configuration in the boundary,
        relative to the same configuration in the lattice (Borisov: eta = 0)
The independent road is a master equation for one tracer and one vacancy on
a layered cubic lattice, solved for the long-time tracer diffusivity.
"""
import numpy as np
from scipy import constants as const
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve

K_EV = const.k / const.e
TO_J_M2 = const.e / 1e-18          # eV/nm^2 to J/m^2


def long_time_conductance(source, target, weight, step, size):
    """Half the mean-square-displacement rate of a reversible jump process.

    weight is the equilibrium flux of each directed jump, step its tracer
    displacement along x. The corrector removes the jump correlations.
    """
    flux = coo_matrix((weight, (source, target)), shape=(size, size)).tocsr()
    laplacian = diags(np.asarray(flux.sum(axis=1)).ravel()) - flux
    drift = np.bincount(source, weights=weight * step, minlength=size)
    corrector = np.zeros(size)
    corrector[1:] = spsolve(laplacian.tocsc()[1:, 1:], drift[1:])
    change = step + corrector[target] - corrector[source]
    return 0.5 * np.sum(weight * change**2)


def summed_layer_diffusivity(site_excess, saddle_excess, width=13):
    """Sum of lateral tracer diffusivities over layers; energies in kT.

    Unit: lattice vacancy fraction * lattice exchange rate * a^2.
    """
    site_excess = np.asarray(site_excess, float)
    saddle_excess = np.asarray(saddle_excess, float)
    layers = len(site_excess)
    shape = (layers, layers, width, width)
    zt, zv, dx, dy = [q.ravel() for q in np.indices(shape)]
    valid = ~((zt == zv) & (dx == 0) & (dy == 0))
    label = np.full(valid.size, -1)
    label[valid] = np.arange(valid.sum())
    zt, zv, dx, dy = zt[valid], zv[valid], dx[valid], dy[valid]
    sources, targets, weights, steps = [], [], [], []
    for ex, ey, ez in [(1, 0, 0), (-1, 0, 0), (0, 1, 0),
                       (0, -1, 0), (0, 0, 1), (0, 0, -1)]:
        z_new = (zv + ez) % layers
        x_new, y_new = (dx + ex) % width, (dy + ey) % width
        swap = (z_new == zt) & (x_new == 0) & (y_new == 0)
        zt_end = np.where(swap, zv, zt)
        x_end = np.where(swap, (-dx) % width, x_new)
        y_end = np.where(swap, (-dy) % width, y_new)
        state_energy = -site_excess[zv]
        saddle_energy = (-site_excess[zv] - site_excess[z_new]
                         + 0.5 * (saddle_excess[zv] + saddle_excess[z_new]))
        rate = np.exp(-(saddle_energy - state_energy))
        end = np.ravel_multi_index((zt_end, z_new, x_end, y_end), shape)
        sources.append(np.arange(len(zt)))
        targets.append(label[end])
        weights.append(np.exp(-state_energy) * rate)
        steps.append(np.where(swap, -ex, 0).astype(float))
    return long_time_conductance(np.concatenate(sources),
                                 np.concatenate(targets),
                                 np.concatenate(weights),
                                 np.concatenate(steps), len(zt))


LAYERS = 5
f_lattice = summed_layer_diffusivity([0] * LAYERS, [0] * LAYERS) / LAYERS


def log_apparent_ratio(excesses, eta=0.0):
    """ln[P/(a*D_L)] from the master equation; excesses and eta in kT."""
    count = len(excesses)
    site = list(excesses) + [0.0] * (LAYERS - count)
    saddle = [eta] * count + [0.0] * (LAYERS - count)
    total = summed_layer_diffusivity(site, saddle)
    return np.log((total - (LAYERS - count) * f_lattice) / f_lattice)


def borisov_gamma(log_ratio, temperature, length, count):
    """Boundary energy in J/m^2 from ln[P/(length*D_L)]; length in nm."""
    return (count * K_EV * temperature / (2 * length**2)
            * (log_ratio - np.log(count)) * TO_J_M2)


# Rough silver-like input values
T = 750.0                  # K
A_CUBIC = 0.41             # nm, fcc lattice parameter
D0_L, Q_L = 0.7, 2.0       # cm^2/s, eV
P0, Q_B = 1.0e-8, 0.95     # cm^3/s, eV
DELTA = 0.5                # nm
GAMMA_ROUGH = 0.4          # J/m^2, rough yardstick
Q_VAC = 1.1                # eV, rough vacancy formation energy
HOURS = 10.0
kT = K_EV * T
a = (A_CUBIC**3 / 4)**(1 / 3)
m = DELTA / a


def lattice_D(temp):
    return D0_L * np.exp(-Q_L / (K_EV * temp))


def boundary_P(temp):
    return P0 * np.exp(-Q_B / (K_EV * temp))


def example_gamma(temp, length, count):
    ratio = boundary_P(temp) / (length * 1e-7 * lattice_D(temp))
    return borisov_gamma(np.log(ratio), temp, length, count)


D_L, P = lattice_D(T), boundary_P(T)
D_b = P / (DELTA * 1e-7)
log_true = np.log(D_b / D_L)
gamma = example_gamma(T, a, m)
eps = gamma / TO_J_M2 * a**2 / m
gamma_one = example_gamma(T, a, 1)
gamma_cubic = example_gamma(T, A_CUBIC, 1)
D0_b = P0 / (DELTA * 1e-7)
slope = m * K_EV / (2 * a**2) * np.log(D0_b / D0_L) * TO_J_M2
slope_numeric = (example_gamma(T + 1, a, m) - example_gamma(T - 1, a, m)) / 2
assert abs(slope_numeric / slope - 1) < 1e-5

# Master-equation tests of the factor two, prefactor and activated excess
log_5, log_8 = log_apparent_ratio([5.0]), log_apparent_ratio([8.0])
sites_counted = (log_8 - log_5) / 3
assert abs(sites_counted - 2) < 0.02
g_one = np.exp(log_8 - 16)
f_layer = g_one * f_lattice
# Finite periodic cells shift correlation factors by a few per cent.
assert abs(f_lattice - 0.6531) < 0.03
assert abs(f_layer - 1 / (np.pi - 1)) < 0.03
eta_test = -4.0
eta_shift = log_apparent_ratio([5.0], eta_test) - log_5
assert abs(eta_shift + eta_test) < 0.05

# Inversion of a two-layer boundary with known energy
x = eps / kT
gamma_input = 2 * eps / a**2 * TO_J_M2
log_two = log_apparent_ratio([x, x])
g_two = np.exp(log_two - 2 * x - np.log(2))
gamma_back = borisov_gamma(log_two, T, a, 2)
assert g_one < g_two < 1
assert abs(gamma_back / gamma_input - 1) < 0.04
log_unequal = log_apparent_ratio([1.2 * x, 0.8 * x])
gamma_unequal = borisov_gamma(log_unequal, T, a, 2)
assert abs(log_unequal - (2.4 * x + np.log(g_one))) < 0.1
assert gamma_unequal > 1.08 * gamma_input

# Lateral site disorder: uncorrelated exchange network in one layer
SPREAD = 0.10              # eV, standard deviation of site excess
n = 40
index = np.arange(n * n).reshape(n, n)
rng = np.random.default_rng(4)
shifts = []
for sample in range(6):
    disorder = rng.normal(0, SPREAD / kT, (n, n))
    disorder -= disorder.mean()
    src, dst, wgt, stp = [], [], [], []
    for axis in (0, 1):
        neighbour = np.roll(index, -1, axis=axis).ravel()
        w = np.exp(disorder + np.roll(disorder, -1, axis=axis)).ravel()
        move = np.full(n * n, 1.0 if axis == 0 else 0.0)
        src += [index.ravel(), neighbour]
        dst += [neighbour, index.ravel()]
        wgt += [w, w]
        stp += [move, -move]
        if axis == 0:
            lower, upper = 1 / np.mean(1 / w), np.mean(w)
    D_eff = long_time_conductance(*(np.concatenate(q) for q in
                                    (src, dst, wgt, stp)), n * n) / n**2
    assert lower < D_eff < upper
    shifts.append(np.log(D_eff))
disorder_shift = np.mean(shifts)

# What the rough boundary energy would require of the activated state
# if g = 1 and the excess is shared equally among the boundary atoms
eps_rough = GAMMA_ROUGH / TO_J_M2 * a**2 / m
eta_needed = 2 * eps_rough - kT * log_true
sites_needed = kT * log_true / eps_rough
per_log = m * kT / (2 * a**2) * TO_J_M2
Q_ERROR = 0.05
lattice_depth = np.sqrt(D_L * HOURS * 3600)
beta = P / (2 * D_L * lattice_depth)
assert lattice_depth * 1e7 > 10 * DELTA and beta > 10

print(f"Temperature: {T:.0f} K; kT: {kT:.5f} eV")
print(f"Cubic lattice parameter (rough): {A_CUBIC:.2f} nm")
print(f"Atomic length a: {a:.4f} nm; area a^2: {a*a:.5f} nm^2")
print(f"Boundary width (rough): {DELTA:.2f} nm; layers m: {m:.3f}")
print(f"Lattice D0: {D0_L:.2f} cm^2/s; Q_L: {Q_L:.2f} eV (rough)")
print(f"Boundary P0: {P0:.1e} cm^3/s; Q_b: {Q_B:.2f} eV (rough)")
print(f"Boundary D0: {D0_b:.3f} cm^2/s")
print(f"D_L: {D_L:.3e} cm^2/s")
print(f"P: {P:.3e} cm^3/s")
print(f"D_b: {D_b:.3e} cm^2/s")
print(f"D_b/D_L: {D_b/D_L:.3e}; its logarithm: {log_true:.3f}")
print(f"ln[P/(a D_L)]: {log_true+np.log(m):.3f}; ln m: {np.log(m):.3f}")
print(f"Excess per atom inferred: {eps:.4f} eV = {x:.3f} kT")
print(f"Borisov gamma, atomic a, m=delta/a: {gamma:.3f} J/m^2")
print(f"Same gamma: {gamma/TO_J_M2:.3f} eV/nm^2")
print(f"Borisov gamma, atomic a, m=1: {gamma_one:.3f} J/m^2")
print(f"Borisov gamma, cubic parameter, m=1: {gamma_cubic:.3f} J/m^2")
print(f"d gamma/dT, formula: {slope*1e3:.4f} mJ/(m^2 K)")
print(f"d gamma/dT, difference: {slope_numeric*1e3:.4f} mJ/(m^2 K)")
print(f"Rough yardstick gamma: {GAMMA_ROUGH:.1f} J/m^2")
print(f"Yardstick excess per atom: {eps_rough:.4f} eV")
print(f"Activated excess eta needed (g=1, equal sharing): {eta_needed:.3f} eV")
print(f"Equivalent sites relieved (g=1, equal sharing): {sites_needed:.2f}")
print(f"Master equation, sites counted: {sites_counted:.4f}")
print(f"Correlation factor, lattice cell: {f_lattice:.4f}")
print(f"Correlation factor, one layer: {f_layer:.4f}")
print(f"Prefactor ratio g: one layer {g_one:.4f}, two {g_two:.4f}")
print(f"Test eta: {eta_test:.1f} kT; log-ratio shift: {eta_shift:.4f}")
print(f"Two-layer test, input gamma: {gamma_input:.3f} J/m^2")
print(f"Two-layer test, recovered gamma: {gamma_back:.3f} J/m^2")
print(f"Layers at 1.2 and 0.8 eps, inferred: {gamma_unequal:.3f} J/m^2")
print(f"Gamma shift from one-layer g: {per_log*np.log(g_one):.3f} J/m^2")
print(f"Gamma shift from tenfold g: {per_log*np.log(10):.3f} J/m^2")
print(f"Site spread assumed: {SPREAD:.2f} eV = {SPREAD/kT:.3f} kT")
print(f"Disorder shift of ln D_b, uncorrelated jumps: {disorder_shift:.3f}")
print(f"Sample scatter of that shift: {np.std(shifts, ddof=1):.3f}")
print(f"Gamma shift from disorder, uncorrelated jumps: {per_log*disorder_shift:.3f} J/m^2")
print(f"Gamma shift from {Q_ERROR:.2f} eV error in Q_L-Q_b: "
      f"{m*Q_ERROR/(2*a*a)*TO_J_M2:.3f} J/m^2")
print(f"Vacancy formation energy (rough): {Q_VAC:.1f} eV")
print(f"Vacancy fraction, lattice, no entropy: {np.exp(-Q_VAC/kT):.2e}")
print(f"Vacancy fraction, boundary, Borisov eps: "
      f"{np.exp(-(Q_VAC-eps)/kT):.2e}")
print(f"Anneal: {HOURS:.0f} h; lattice depth: {lattice_depth*1e7:.1f} nm")
print(f"Boundary penetration parameter P/(2 D_L depth): {beta:.1f}")
print("tests ok")
```

It prints:

```
Temperature: 750 K; kT: 0.06463 eV
Cubic lattice parameter (rough): 0.41 nm
Atomic length a: 0.2583 nm; area a^2: 0.06671 nm^2
Boundary width (rough): 0.50 nm; layers m: 1.936
Lattice D0: 0.70 cm^2/s; Q_L: 2.00 eV (rough)
Boundary P0: 1.0e-08 cm^3/s; Q_b: 0.95 eV (rough)
Boundary D0: 0.200 cm^2/s
D_L: 2.545e-14 cm^2/s
P: 4.133e-15 cm^3/s
D_b: 8.266e-08 cm^2/s
D_b/D_L: 3.248e+06; its logarithm: 14.994
ln[P/(a D_L)]: 15.654; ln m: 0.661
Excess per atom inferred: 0.4845 eV = 7.497 kT
Borisov gamma, atomic a, m=delta/a: 2.253 J/m^2
Same gamma: 14.060 eV/nm^2
Borisov gamma, atomic a, m=1: 1.215 J/m^2
Borisov gamma, cubic parameter, m=1: 0.468 J/m^2
d gamma/dT, formula: -0.2510 mJ/(m^2 K)
d gamma/dT, difference: -0.2510 mJ/(m^2 K)
Rough yardstick gamma: 0.4 J/m^2
Yardstick excess per atom: 0.0860 eV
Activated excess eta needed (g=1, equal sharing): -0.797 eV
Equivalent sites relieved (g=1, equal sharing): 11.26
Master equation, sites counted: 1.9999
Correlation factor, lattice cell: 0.6506
Correlation factor, one layer: 0.4734
Prefactor ratio g: one layer 0.7277, two 0.8822
Test eta: -4.0 kT; log-ratio shift: 3.9998
Two-layer test, input gamma: 2.327 J/m^2
Two-layer test, recovered gamma: 2.308 J/m^2
Layers at 1.2 and 0.8 eps, inferred: 2.637 J/m^2
Gamma shift from one-layer g: -0.048 J/m^2
Gamma shift from tenfold g: 0.346 J/m^2
Site spread assumed: 0.10 eV = 1.547 kT
Disorder shift of ln D_b, uncorrelated jumps: 0.311
Sample scatter of that shift: 0.036
Gamma shift from disorder, uncorrelated jumps: 0.047 J/m^2
Gamma shift from 0.05 eV error in Q_L-Q_b: 0.116 J/m^2
Vacancy formation energy (rough): 1.1 eV
Vacancy fraction, lattice, no entropy: 4.06e-08
Vacancy fraction, boundary, Borisov eps: 7.31e-05
Anneal: 10 h; lattice depth: 302.7 nm
Boundary penetration parameter P/(2 D_L depth): 2682.7
tests ok
```
